# Choosing Source Admittances for Lane's Fit of Transistor Noise Parameters

A transistor on a probe station is connected to a tuner that presents one source admittance after another. At each setting the noise factor is read, and from these readings the lowest attainable noise factor and the source that attains it are to be found. The readings may all be accurate and still not settle the answer: if the tuner has moved around a ring on the Smith chart, quite different transistors would have given the same readings.

The setting discussed here is the list of source admittances handed to noise-parameter extraction software. The analysis shows which lists fail, how to recognise them, and what to add.

## The model behind the fit

Consider a linear two-port at one frequency and one bias, driven by a source $Y_s=G_s+jB_s$ with $G_s>0$. Refer its internal noise to the input as a series voltage $v_n$ and a parallel current $i_n$, which may be correlated. A source at $T_0=290$ K contributes the mean-square current $4kT_0G_s\Delta f$. The noise factor $F$, total output noise divided by the part due to this source, is therefore

$$F=1+\frac{\langle|i_n+Y_sv_n|^2\rangle}{4kT_0G_s\Delta f}.$$

Normalise with $Y_0=20$ mS, writing $y=Y_s/Y_0=g+jb$, and define

$$r=\frac{Y_0\langle|v_n|^2\rangle}{4kT_0\Delta f},\quad q=\frac{\langle|i_n|^2\rangle}{4kT_0Y_0\Delta f},\quad c=\frac{\langle v_ni_n^*\rangle}{4kT_0\Delta f}=c_r+jc_i .$$

Here $r=R_nY_0$, where $R_n$ is the noise resistance. Since $\mathrm{Re}(yc)=gc_r-bc_i$, expanding the square gives

$$F=1+2c_r+r\frac{|y|^2}{g}+\frac{q}{g}-2c_i\frac{b}{g}. \tag{1}$$

For $r>0$, complete the square in $b$: $rb^2-2c_ib=r(b-b_o)^2-c_i^2/r$, with $b_o=c_i/r$. The remaining terms in $g$ are $rg+(q-c_i^2/r)/g$. Define $g_o\ge0$ by $rg_o^2=q-c_i^2/r$; the right side is not negative because $|c|^2\le rq$. Then $rg+rg_o^2/g=2rg_o+r(g-g_o)^2/g$, and

$$F=F_{\min}+\frac rg|y-y_o|^2,\qquad F_{\min}=1+2c_r+2rg_o, \tag{2}$$

with $y_o=g_o+jb_o$. The four noise parameters are $F_{\min}$, $R_n$, $G_{opt}=Y_0g_o$ and $B_{opt}=Y_0b_o$.

## Lane's linear fit

Equation (2) is nonlinear in $y_o$, but (1) is linear in four coefficients:

$$F=A+B\frac{|y|^2}{g}+\frac Cg+D\frac bg, \tag{3}$$

$$A=F_{\min}-2rg_o,\quad B=r,\quad C=r|y_o|^2,\quad D=-2rb_o.$$

To invert, form $4BC-D^2=4r^2(|y_o|^2-b_o^2)=4r^2g_o^2$. With the positive root $S=\sqrt{4BC-D^2}=2rg_o$,

$$F_{\min}=A+S,\quad r=B,\quad g_o=\frac{S}{2B},\quad b_o=-\frac{D}{2B}. \tag{4}$$

Let $x_i=(1,|y_i|^2/g_i,1/g_i,b_i/g_i)$ be the design row of reading $i$, and $a=(A,B,C,D)$. If the readings have independent, equal errors in decibels, their relative errors are equal, which suggests minimising

$$J=\frac12\sum_i\left(\frac{x_i\cdot a}{F_i}-1\right)^2 .$$

Setting $\partial J/\partial a_k=0$ gives the four normal equations

$$\sum_i\frac{x_{ik}(x_i\cdot a-F_i)}{F_i^2}=0 .$$

They have a unique solution when the design matrix $X$, whose rows are $x_i$, has rank four. The weights multiply rows by nonzero numbers and cannot change that rank.

A solution of the linear problem need not describe a transistor. The noise correlation matrix must have a nonnegative determinant $rq-|c|^2$. With $M=F_{\min}-1$, equation (2) gives $c_r=M/2-rg_o$; also $c_i=rb_o$ and $q=r(g_o^2+b_o^2)$. Hence

$$rq-|c|^2=r^2g_o^2-\left(\frac M2-rg_o\right)^2=\frac{M(4rg_o-M)}4 .$$

For $r>0$ and $g_o>0$ the requirement is $0\le M\le4rg_o$. A fit that violates it should be reported as a failed measurement, not clipped to the nearest allowed value.

## Which lists of admittances fail

Rank is lost when some nonzero vector $n=(\alpha,\beta,\gamma,\delta)$ satisfies $x_i\cdot n=0$ for every reading. Multiplying by $g_i>0$ gives

$$\alpha g_i+\beta|y_i|^2+\gamma+\delta b_i=0. \tag{5}$$

If $\beta\ne0$, this is a circle in the admittance plane (possibly shrunk to a point); if $\beta=0$, it is a straight line. Conversely, every circle or line supplies such a vector. **The fit is singular exactly when all source points lie on one circle or one straight line.** Three distinct points always do, so at least four are needed. If a singular list has three or more distinct points, its rank is exactly three, because two different circles or lines share at most two points.

The same rule holds on the Smith chart. Put $\Gamma=(1-y)/(1+y)=u+jw$. Then

$$g=\frac{1-|\Gamma|^2}{|1+\Gamma|^2},\quad b=\frac{-2w}{|1+\Gamma|^2},\quad |y|^2=\frac{|1-\Gamma|^2}{|1+\Gamma|^2}.$$

Insert these in (5), multiply by $|1+\Gamma|^2$, and use $|1\pm\Gamma|^2=1\pm2u+|\Gamma|^2$:

$$L|\Gamma|^2+2(\gamma-\beta)u-2\delta w+(\alpha+\beta+\gamma)=0,\quad L=\beta+\gamma-\alpha .$$

This is again a circle or line. For $L\ne0$, completing squares gives its centre and radius:

$$\Gamma_c=\frac{\beta-\gamma+j\delta}{L},\qquad R^2=|\Gamma_c|^2-\frac{\alpha+\beta+\gamma}{L}. \tag{6}$$

Three tuner patterns lose different information.

- **Real axis, $b=0$.** The null vector is $(0,0,0,1)$, so $D$ is undetermined. The data fix $A$, $B$ and $C$, but not $B_{opt}$. Since $F_{\min}=A+\sqrt{4BC-D^2}$, they place $F_{\min}$ between $A$ and $A+2\sqrt{BC}$ but do not fix it.
- **Constant conductance, $g=g_1$.** The null vector is $(1,0,-g_1,0)$. $B$ and $D$ are fixed, hence so are $R_n$ and $B_{opt}$; $G_{opt}$ and $F_{\min}$ are not.
- **Ring $|\Gamma|=\rho$.** From the expressions above, $(1+|y|^2)/g=2\kappa(\rho)$ with $\kappa(\rho)=(1+\rho^2)/(1-\rho^2)$. The null vector is $(-2\kappa,1,1,0)$. $D$, and so the product $R_nB_{opt}$, is fixed; the four parameters separately are not.

The numerical output finds rank 3 of 4 for an example of each.

## Two sets of noise parameters with the same readings

On a ring, replace $A,B,C$ by $A-2\kappa t$, $B+t$, $C+t$. No reading changes, but the inferred transistor does. With $D$ fixed,

$$S(t)^2=4(B+t)(C+t)-D^2=S^2+4(B+C)t+4t^2 .$$

At $t=0$ this gives $dS/dt=2(B+C)/S=(1+|y_o|^2)/g_o=2\kappa(\rho_o)$, where $\rho_o=|\Gamma_{opt}|$. Hence

$$\left.\frac{dF_{\min}}{dt}\right|_0=2[\kappa(\rho_o)-\kappa(\rho)]. \tag{7}$$

A ring through the optimum protects $F_{\min}$ to first order. It does not protect $R_n$, which changes by $t/Y_0$.

The example below has $F_{\min}=1.1683$, $R_n=7.33$ ohm and $\rho_o=0.443$. For a ring at 0.5, $\kappa=1.6667$ and the slope is $-0.355$. Taking $t=0.05$ produces a second physically allowed device:

| | Reference | Twin |
|---|---:|---:|
| $F_{\min}$, dB | 0.675 | 0.531 |
| $R_n$, ohm | 7.33 | 9.83 |
| $G_{opt}$, mS | 10.91 | 14.67 |
| $B_{opt}$, mS | −11.43 | −8.52 |

The slope alone predicts a change in $F_{\min}$ of $-0.018$; the full change is $-0.038$, so the curvature of $S(t)$ matters at this size. On the ring the two noise factors agree to rounding error. At the matched point $y=1$ the design row is $(1,1,1,0)$, and the difference is $t(2-2\kappa)=-0.0667$: the noise factor falls from 1.2464 to 1.1798, or by 0.24 dB. One reading off the ring separates the devices. "Allowed" here means only that the twin meets the condition $0\le M\le4rg_o$. Its ratio $4rg_o/M$ is 4.4, against 1.9 for the reference, and it is not shown that a transistor circuit like the one below can have these parameters.

## Nearly singular lists

Real tuner points scatter, so a computed rank of four is little comfort. Let the ring points have radii $\rho+\epsilon\eta_i$, with $\eta_i$ of order one. For the ring's null vector,

$$x_i\cdot n=2[\kappa(\rho+\epsilon\eta_i)-\kappa(\rho)]\simeq\frac{8\rho}{(1-\rho^2)^2}\,\epsilon\eta_i .$$

The smallest singular value $\sigma_{\min}$ of $X$ is the minimum of $\|Xm\|/\|m\|$ over all vectors $m$, so it cannot exceed $\|Xn\|/\|n\|$. It is proportional to $\epsilon$ at leading order unless, to first order in $\epsilon$, the scatter merely moves the points onto another circle or line. It then falls faster, and it is zero if the points lie on that curve exactly.

Take seven equally spaced angles at $\rho=0.5$, six radii displaced alternately by $\pm0.01$ and one left alone. Six rows give about $\pm0.0711$, so $\|Xn\|\simeq0.0711\sqrt6=0.174$. With $\|n\|=\sqrt{4\kappa^2+2}=3.62$, the leading-order estimate of the upper limit is 0.048. The computed $\sigma_{\min}$ is 0.0478, and halving the scatter gives 0.0239.

For equal absolute errors in $F$, the right singular vector belonging to $\sigma_{\min}$ is the combination of coefficients that the data determine worst. Put into (6), it names the offending curve. For the scattered ring it gives centre $0.001+0.001j$ and radius 0.500.

Admittances should be normalised before this diagnosis. In siemens, the columns of $X$ differ greatly in size merely because of units. For the good list used below, the condition number, the ratio of largest to smallest singular value, is 18.3 in normalised form and about 10,000 in siemens. Forming the normal matrix also squares the condition number: for the scattered ring, 142 becomes about 20,000. An orthogonal or singular-value solution of the least-squares problem avoids this loss of numerical precision, though it cannot restore missing information.

## From reading errors to parameter errors

Let each reading have a small relative error of standard deviation $s$. Divide each design row by its noise factor to form $X_w$. To first order the coefficient errors are $\delta a=(X_w^TX_w)^{-1}X_w^T\varepsilon$, where $\varepsilon$ holds the relative reading errors. Since $\langle\varepsilon\varepsilon^T\rangle=s^2I$, their covariance is

$$V=s^2(X_w^TX_w)^{-1}. \tag{8}$$

For $F_{\min}$ there is a shortcut. It is the minimum of $x(y)\cdot a$ over $y$, and at the minimum a small shift of $y$ has no first-order effect. Therefore $\delta F_{\min}=x(y_o)\cdot\delta a$, with variance $x(y_o)Vx(y_o)^T$. The other errors follow from differentiating (4):

$$\delta r=\delta B,\quad \delta b_o=-\frac{\delta D}{2B}+\frac{D\,\delta B}{2B^2},\quad \delta g_o=\frac{\delta S}{2B}-\frac{S\,\delta B}{2B^2},$$

$$\delta S=\frac{2C\,\delta B+2B\,\delta C-D\,\delta D}{S}.$$

Inserting the coefficients from (3) turns the last expression into $\delta S=(|y_o|^2\delta B+\delta C+b_o\,\delta D)/g_o$, so a small $G_{opt}$ magnifies the coefficient errors. A small $R_n$ does not enlarge $\delta S$, but the divisions by $2B$ make the optimum source harder to locate. These factors come from the device, but their effect depends on the list, because the coefficient errors are correlated through $V$. If the list contains $y_o$ itself, the first-order error of $F_{\min}$ cannot exceed the error $sF_{\min}$ of that one reading, however small $G_{opt}$ is.

## A worked extraction

The reference device is a small-signal circuit with illustrative values for a GaN HEMT of about 0.3 mm gate width at 10 GHz. $C_{gs}=0.35$ pF in series with $R_{gs}=4$ ohm joins gate to source, and $C_{gd}=0.03$ pF joins gate to drain. The drain current source is $g_m=90$ mS times the voltage across $C_{gs}$, with $g_{ds}=5$ mS in parallel. $R_{gs}$ has thermal noise at 300 K; $g_{ds}$ has an effective noise temperature of 1500 K, which is not a lattice temperature.

Nodal analysis gives the drain voltage produced by each noise current, and the ratio of noise powers gives $F$ without using (2). Direct minimisation over the source, and a separate calculation of $R_n$ with the input shorted, give the reference parameters in the table above.

The list is the matched point plus six points at $|\Gamma|=0.5$. Readings have a random error of 0.05 dB, so $s=0.05\ln(10)/10=0.0115$.

| $G_s$, mS | $B_s$, mS | $F$ read |
|---:|---:|---:|
| 20.000 | 0.000 | 1.2463 |
| 6.667 | 0.000 | 1.3477 |
| 8.571 | −9.897 | 1.1850 |
| 20.000 | −23.094 | 1.2588 |
| 60.000 | 0.000 | 1.5063 |
| 20.000 | 23.094 | 1.6126 |
| 8.571 | 9.897 | 1.5505 |

The fit gives $A=1.00079$, $B=0.15086$, $C=0.09468$ and $D=0.15759$. Then

$$S=\sqrt{4(0.15086)(0.09468)-0.15759^2}=0.1797,$$

$$F_{\min}=1.0008+0.1797=1.1805,\qquad R_n=\frac{0.15086}{0.020\ \mathrm S}=7.54\ \mathrm{ohm},$$

$$G_{opt}=20\,\frac{0.17972}{0.30172}=11.91\ \mathrm{mS},\qquad B_{opt}=-20\,\frac{0.15759}{0.30172}=-10.45\ \mathrm{mS}.$$

Thus $F_{\min}$ is 0.721 dB, against the reference 0.675 dB. The physical condition holds, since $M=0.1805$ is below $4rg_o=0.3594$.

Equation (8), evaluated at the reference parameters, gives these standard errors for three lists at the same reading error:

| List | $F_{\min}$, dB | $R_n$, ohm | $G_{opt}$, mS | Rejected |
|---|---:|---:|---:|---:|
| Matched + ring | 0.033 | 0.62 | 1.61 | 3.1 % |
| Scattered ring | 0.124 | 4.50 | 11.53 | 42.5 % |
| Scattered ring + matched | 0.031 | 0.61 | 1.56 | 2.8 % |

The last column is the share of 4000 simulated sets of readings whose fit had no real root or broke the physical condition. For the scattered ring the error of $G_{opt}$ exceeds $G_{opt}$ itself. A first-order error is then a warning, not a usable error bar.

The null direction explains the loss. An $R_n$ error of 4.50 ohm corresponds to $t=0.090$; multiplied by the slope 0.355 it gives 0.032 in $F_{\min}$, or about 0.12 dB. The cure can be estimated too. At the matched point $|x\cdot n|=1.333$, against 0.071 for a displaced ring point. If the other points lay on the exact ring and their readings were free of error, the matched reading would fix $t$ to $0.0115\times1.2464/1.333=0.011$, or 0.54 ohm in $R_n$. This is most of the 0.61 ohm found.

## How far a real device departs from the example

The reference $F_{\min}$ of 0.675 dB omits pads, access inductances and other losses of a real HEMT, so it is not a prediction for a particular transistor. Self-heating at power bias breaks the assumption of a gate region at 300 K. Raising it to 400 K, with $g_m$ and all other circuit values held fixed, adds 0.086 dB to $F_{\min}$ and 1.37 ohm to $R_n$. A gate leakage of 10 µA with full shot noise adds 0.064 dB if it flows between gate and source, and 0.084 dB if it flows between gate and drain. Both change the parameters but leave the form (2) intact. Large-signal drive breaks the linear model itself and is not sized here.

Measurement errors differ in character. In a cold-source measurement, which finds $F$ from the output noise power and a separately known gain, a source at 297 K treated as if it were at 290 K adds $7/290=0.024$ to every $F$; this raises $F_{\min}$ by 0.089 dB and leaves $R_n$ alone. The residuals cannot reveal it, because $A$ absorbs a constant. Random errors of 0.005 in each component of $\Gamma$ spread $F_{\min}$ by 0.006 dB and $R_n$ by 0.13 ohm on the good list if they only misplace the points while each $F$ is read correctly. In a cold-source measurement the gain is computed from the same assumed $\Gamma$; for this device with a 50 ohm load that adds about 0.05 dB of error to each reading, and the spreads grow to about 0.03 dB and 0.5 ohm. On the scattered ring such errors in $\Gamma$ would be half the 0.01 displacement that carries the missing information. Tuner loss, receiver correction and gain drift need their own error budget.

## Choosing the setting

1. Plot the source points at the transistor's reference plane. If one circle or line passes close to all of them, add a point well away from it. For a centred ring of radius about 0.5, the matched point serves, provided the transistor is stable there; a much smaller ring lies too close to it. If the points are bunched in one small region, one added point may not be enough: spread several over the chart.
2. Do not rely on more points along the same curve. They average reading noise but leave the null direction as it was.
3. Normalise the admittances, compute the singular values, and use (6) to identify the worst curve. If $L=0$, that curve is a straight line on the Smith chart and (6) does not apply.
4. Judge the list by the predicted errors from (8), using a rough estimate of the device. A condition number has no universal threshold, since it knows neither the reading error nor the location of the optimum.
5. After the fit, check $B>0$, $4BC-D^2>0$ and $0\le M\le4rg_o$. Passing does not prove the fit accurate: both devices with identical ring readings pass.

## Computed values

```
Frequency 10 GHz, Y0 20 mS, T0 290 K
gm 90 mS, gds 5 mS, Rgs 4 ohm
Cgs 0.35 pF, Cgd 0.03 pF
Gate temperature 300 K, drain temperature 1500 K
Cutoff frequency 37.7 GHz
Reading error 0.05 dB, relative error of F 0.01151
Circuit reference: Fmin 1.1683 = 0.675 dB, Rn 7.33 ohm, Gopt 10.91 mS, Bopt -11.43 mS
Gamma_opt: size 0.443, angle 71.8 deg
Readings: |Gamma|, angle deg, Gs mS, Bs mS, true F, read F, read dB
  0.0     0.0   20.000    0.000 1.2464 1.2463 0.956
  0.5     0.0    6.667    0.000 1.3316 1.3477 1.296
  0.5    60.0    8.571   -9.897 1.1749 1.1850 0.737
  0.5   120.0   20.000  -23.094 1.2484 1.2588 1.000
  0.5   180.0   60.000   -0.000 1.4785 1.5063 1.779
  0.5  -120.0   20.000   23.094 1.6351 1.6126 2.075
  0.5   -60.0    8.571    9.897 1.5617 1.5505 1.905
Fitted A, B, C, D (normalized): 1.00079, 0.15086, 0.09468, 0.15759
Fitted S 0.17972
Fit to readings: Fmin 1.1805 = 0.721 dB, Rn 7.54 ohm, Gopt 11.91 mS, Bopt -10.45 mS
Fit bound: Fmin-1 0.1805, 4 Rn Gopt 0.3594
Good set condition number: normalized 18.28, in siemens 10071
exact ring: rank 3 of 4
real-axis line: rank 3 of 4
constant conductance: rank 3 of 4
First-order standard errors; share of physically rejected fits:
  matched + ring: condition 18.3, Fmin 0.033 dB, Rn 0.62 ohm, Gopt 1.61 mS, Bopt 1.04 mS, rejected 3.1 %
  near ring: condition 141.7, Fmin 0.124 dB, Rn 4.50 ohm, Gopt 11.53 mS, Bopt 7.01 mS, rejected 42.5 %
  near ring + matched: condition 19.4, Fmin 0.031 dB, Rn 0.61 ohm, Gopt 1.56 mS, Bopt 1.01 mS, rejected 2.8 %
Near ring normal-matrix condition 20076
Smallest singular value: scatter 0.01 0.04783, scatter 0.005 0.02392
Offending circle: centre 0.0010 +0.0010j, radius 0.5004
Indistinguishable device: Fmin 1.1301 = 0.531 dB, Rn 9.83 ohm, Gopt 14.67 mS, Bopt -8.52 mS
Null shift t 0.05, kappa(0.5) 1.6667, dFmin/dt -0.3550
Largest F difference on exact ring 1.3e-15
F at matched source: reference 1.2464, twin 1.1798
Source Gamma error 0.005 per component: Fmin spread 0.006 dB, Rn spread 0.13 ohm
source at 297 K: Fmin shift +0.089 dB, Rn shift +0.00 ohm
gate leakage 10 uA: Fmin shift +0.064 dB, Rn shift +0.00 ohm
gate region at 400 K: Fmin shift +0.086 dB, Rn shift +1.37 ohm
```
